# Hyperpolarizabilities of an anharmonic oscillator and Miller's rule: verification in Python

```python
"""Hyperpolarizabilities of an anharmonic oscillator, and Miller's rule.

V(x) = k x^2/2 + c3 x^3/3 + c4 x^4/4, k = m w0^2, field energy -q x F.
Induced dipole: alpha F + beta F^2/2 + gamma F^3/6.
Leading order, classical and quantum (c3 ~ eps, c4 ~ eps^2):
  alpha = q^2/k, beta = -2 c3 q^3/k^3,
  gamma = 6 q^4 (2 c3^2/k^5 - c4/k^4).
Miller's rule: beta(-ws;w1,w2)/(alpha(ws) alpha(w1) alpha(w2))
  = -2 c3/q^3 at leading order, for w1, w2 and ws away from w0 and,
  in the quantum case, also away from the overtone at 2 w0.
Hartree atomic units (hbar = 1) throughout, unless a label says SI.
"""
from math import factorial, pi
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

mass, q, w0 = 1.0, -1.0, 0.5
c3, c4 = 0.005, 0.001
k = mass * w0**2
assert c3**2 < 3 * k * c4      # convex potential: one minimum only


# ---------- derived formulas ----------
def G(w):
    return 1 / (mass * (w0**2 - w**2))


def alpha_formula(w):
    return q**2 * G(w)


def beta_formula(w1, w2, a3):
    return -2 * a3 * q**3 * G(w1 + w2) * G(w1) * G(w2)


def gamma_formula(w1, w2, w3, a3, a4):
    pairs = G(w1 + w2) + G(w1 + w3) + G(w2 + w3)
    outer = G(w1 + w2 + w3) * G(w1) * G(w2) * G(w3)
    return 6 * q**4 * outer * (-a4 + 2 * a3**2 / 3 * pairs)


alpha0 = q**2 / k
beta0 = -2 * c3 * q**3 / k**3
gamma_cubic = 12 * q**4 * c3**2 / k**5
gamma_quartic = -6 * q**4 * c4 / k**4
gamma0 = gamma_cubic + gamma_quartic

# ---------- numerical static response ----------
field_max = 0.05
fields = field_max * np.cos(pi * (np.arange(13) + 0.5) / 13)


def static_coefficients(dipoles):
    c = np.polynomial.polynomial.polyfit(fields / field_max, dipoles, 8)
    return np.array([factorial(n) * c[n] / field_max**n for n in (1, 2, 3)])


def classical_dipole(F):
    def net_force(x):
        return k * x + c3 * x**2 + c4 * x**3 - q * F
    return q * brentq(net_force, -2, 2, xtol=1e-15, rtol=1e-14)


classical = static_coefficients([classical_dipole(F) for F in fields])
assert np.allclose(classical, [alpha0, beta0, gamma0], rtol=1e-5)

# ---------- quantum oscillator in a harmonic basis ----------
nbasis, nbig = 60, 70
off = np.sqrt(np.arange(1, nbig) / (2 * mass * w0))
xbig = np.diag(off, 1) + np.diag(off, -1)
x2big = xbig @ xbig
xmat = xbig[:nbasis, :nbasis]
x3mat = (x2big @ xbig)[:nbasis, :nbasis]
x4mat = (x2big @ x2big)[:nbasis, :nbasis]


def hamiltonian(a3, a4):
    harmonic = np.diag(w0 * (np.arange(nbasis) + 0.5))
    return harmonic + a3 / 3 * x3mat + a4 / 4 * x4mat


def quantum_static(a3, a4, level=0):
    H = hamiltonian(a3, a4)
    dipoles = []
    for F in fields:
        state = np.linalg.eigh(H - q * F * xmat)[1][:, level]
        dipoles.append(q * state @ xmat @ state)
    return static_coefficients(dipoles)


def quantum_harmonic(order, w, a3, a4):
    """alpha(w), beta(-2w;w,w) or gamma(-3w;w,w,w) of the ground state,
    from the time-dependent Schroedinger equation with field F cos(wt)."""
    energy, vectors = np.linalg.eigh(hamiltonian(a3, a4))
    gap = energy - energy[0]
    x = vectors.T @ xmat @ vectors
    ground = np.eye(nbasis)[0]
    up, down = [ground], [ground]
    for n in range(1, order + 1):
        up.append(-q / 2 * (x @ up[-1]) / (n * w - gap))
        down.append(-q / 2 * (x @ down[-1]) / (-n * w - gap))
    amplitude = q * sum(down[a] @ x @ up[order - a]
                        for a in range(order + 1))
    return amplitude * factorial(order) * 2**order


# ---------- quantum/classical ratio tends to 1 as eps^2 ----------
def check_limit(ratio):
    """Return the coefficient of eps^2 in ratio(eps) - 1."""
    d1, d2 = ratio(1 / 8) - 1, ratio(1 / 16) - 1
    assert abs((4 * d2 - d1) / 3) < 3e-4
    assert abs(d1 / d2 - 4) < 0.3
    return (4 * d2 * 256 - d1 * 64) / 3


def static_ratio(eps, level, which):
    value = quantum_static(eps * c3, eps**2 * c4, level)[which]
    if which == 1:
        return value / (eps * beta0)
    return value / (eps**2 * gamma0)


predicted_slope = 0.75 * w0 * (7 * c3**2 / k**3 - 11 * c4 / k**2)
slopes = []
for level in (0, 1):
    slope = check_limit(lambda e: static_ratio(e, level, 1))
    assert abs(slope / ((2 * level + 1) * predicted_slope) - 1) < 5e-3
    slopes.append(slope)
    check_limit(lambda e: static_ratio(e, level, 2))

wt = 0.1
check_limit(lambda e: quantum_harmonic(2, wt, e * c3, e**2 * c4)
            / beta_formula(wt, wt, e * c3))
for a3 in (c3, 0.0):
    check_limit(lambda e: quantum_harmonic(3, wt, e * a3, e**2 * c4)
                / gamma_formula(wt, wt, wt, e * a3, e**2 * c4))

# ---------- Newton's equation with three drive frequencies ----------
base, drive, npts = 0.018, (2, 5, 11), 64
theta = 2 * pi * np.arange(npts) / npts
harmonics = np.fft.fftfreq(npts, 1 / npts)
second_derivative = np.fft.ifft(
    -harmonics[:, None]**2 * np.fft.fft(np.eye(npts), axis=0), axis=0).real
linear = mass * base**2 * second_derivative + k * np.eye(npts)


def dipole_spectrum(F):
    """Fourier coefficients of the periodic dipole; each drive F cos."""
    force = q * F * sum(np.cos(n * theta) for n in drive)
    path = np.zeros(npts)
    for _ in range(12):
        residual = linear @ path + c3 * path**2 + c4 * path**3 - force
        jacobian = linear + np.diag(2 * c3 * path + 3 * c4 * path**2)
        path -= np.linalg.solve(jacobian, residual)
    return q * np.fft.fft(path).real / npts


# Reversing the field separates even from odd orders. This is needed:
# harmonic 7 is 2+5 but also 11-2-2; 18 is 2+5+11 but also 11+11-2-2.
F1 = 0.003
forward, reverse = dipole_spectrum(F1), dipole_spectrum(-F1)
even_part, odd_part = (forward + reverse) / 2, (forward - reverse) / 2
wa, wb, wc = (base * n for n in drive)
beta_newton = 4 * even_part[7] / F1**2
gamma_newton = 8 * odd_part[18] / F1**3
beta_sum = beta_formula(wa, wb, c3)
gamma_sum = gamma_formula(wa, wb, wc, c3, c4)
assert abs(beta_newton / beta_sum - 1) < 1e-4
assert abs(gamma_newton / gamma_sum - 1) < 1e-4

# ---------- Miller's rule at full anharmonicity ----------
miller = -2 * c3 / q**3
rows = []
for w in (0.05, 0.10, 0.15, 0.20):
    b = quantum_harmonic(2, w, c3, c4)
    a1 = quantum_harmonic(1, w, c3, c4)
    a2 = quantum_harmonic(1, 2 * w, c3, c4)
    rows.append((w, beta_formula(w, w, c3), b, b / (a2 * a1**2)))
quantum_beta = np.array([r[2] for r in rows])
quantum_miller = np.array([r[3] for r in rows])
beta_growth = quantum_beta.max() / quantum_beta.min()
miller_growth = quantum_miller.max() / quantum_miller.min()
assert beta_growth > 2 and miller_growth < 1.1


def third_ratio(w, a3):
    return (gamma_formula(w, w, w, a3, c4)
            / (alpha_formula(3 * w) * alpha_formula(w)**3))


w3 = 0.15
third_quantum = (quantum_harmonic(3, w3, c3, c4)
                 / (quantum_harmonic(1, 3 * w3, c3, c4)
                    * quantum_harmonic(1, w3, c3, c4)**3))

# ---------- dilute medium ----------
eps0, density = 1 / (4 * pi), 0.001
chi1 = density * alpha0 / eps0
chi2 = density * beta0 / (2 * eps0)
delta = -eps0**2 * c3 / (density**2 * q**3)
e = 1 / 16
chi_w, chi_2w = (density / eps0 * quantum_harmonic(1, w, e * c3, e**2 * c4)
                 for w in (wt, 2 * wt))
chi2_w = density / (2 * eps0) * quantum_harmonic(2, wt, e * c3, e**2 * c4)
assert abs(chi2_w / (chi_2w * chi_w**2) / (e * delta) - 1) < 3e-3

# ---------- dipole in one finite field ----------
terms = (alpha0 * field_max, beta0 * field_max**2 / 2,
         gamma0 * field_max**3 / 6)
p_exact = classical_dipole(field_max)
assert abs(sum(terms) - p_exact) < 1e-6

SI = {n: physical_constants["atomic unit of " + n][0] for n in
      ("1st hyperpolarizability", "2nd hyperpolarizability",
       "electric field")}
print(f"m = {mass}, q = {q}, w0 = {w0}, k = {k} a.u.")
print(f"c3 = {c3}, c4 = {c4} a.u.")
print(f"alpha = {alpha0:.4f} a.u.")
print(f"beta  = {beta0:.4f} a.u. = "
      f"{beta0 * SI['1st hyperpolarizability']:.4e} C^3 m^3 J^-2 (SI)")
print(f"gamma = {gamma0:.4f} a.u. = "
      f"{gamma0 * SI['2nd hyperpolarizability']:.4e} C^4 m^4 J^-3 (SI)")
print(f"gamma parts: cubic {gamma_cubic:.4f}, "
      f"quartic {gamma_quartic:.4f} a.u.")
print(f"field F = {field_max} a.u.; dipole terms in a.u.:")
print(f"  linear {terms[0]:.7f}, quadratic {terms[1]:.7f}, "
      f"cubic {terms[2]:.7f}")
print(f"  sum {sum(terms):.7f}, force balance {p_exact:.7f}")
quantum = quantum_static(c3, c4)
print(f"quantum static alpha, beta, gamma = {quantum[0]:.4f}, "
      f"{quantum[1]:.4f}, {quantum[2]:.4f} a.u.")
print("eps; quantum/classical ratio of beta; of gamma (ground state)")
for e in (1, 1 / 2, 1 / 4, 1 / 8):
    print(f"  {e:.3f}  {static_ratio(e, 0, 1):.5f}  "
          f"{static_ratio(e, 0, 2):.5f}")
print(f"eps^2 coefficient of beta ratio, n=0: formula "
      f"{predicted_slope:.5f}, numerical {slopes[0]:.5f}")
print(f"eps^2 coefficient of beta ratio, n=1: formula "
      f"{3 * predicted_slope:.5f}, numerical {slopes[1]:.5f}")
print(f"three drives: w = {wa:.3f}, {wb:.3f}, {wc:.3f} a.u., "
      f"each of amplitude {F1} a.u.")
print(f"  beta(w1+w2): formula {beta_sum:.5f}, "
      f"Newton {beta_newton:.5f} a.u.")
print(f"  gamma(w1+w2+w3): formula {gamma_sum:.5f}, "
      f"Newton {gamma_newton:.5f} a.u.")
print(f"Miller ratio -2 c3/q^3 = {miller:.5f} a.u.")
print("w; beta(-2w;w,w) leading order; quantum; quantum Miller ratio (a.u.)")
for w, bf, bq, ratio in rows:
    print(f"  {w:.2f}  {bf:.4f}  {bq:.4f}  {ratio:.6f}")
print(f"largest/smallest: quantum beta {beta_growth:.3f}, "
      f"quantum Miller ratio {miller_growth:.4f}")
print("third-harmonic ratio gamma/(alpha(3w) alpha(w)^3) in a.u.:")
print(f"  leading order, w = 0: {third_ratio(0, c3):.6f}; "
      f"w = {w3}: {third_ratio(w3, c3):.6f}")
print(f"  quantum, w = {w3}: {third_quantum:.6f}")
print(f"  leading order with c3 = 0, w = 0: {third_ratio(0, 0):.6f}; "
      f"w = {w3}: {third_ratio(w3, 0):.6f}")
print(f"dilute medium, N = {density} bohr^-3: chi1 = {chi1:.5f}, "
      f"chi2 = {chi2:.5f} a.u.")
print(f"  chi2/chi1^3 = {delta:.4f} a.u. = "
      f"{delta / SI['electric field']:.4e} m/V (SI)")
print("all good")
```

Running it gives:

```
m = 1.0, q = -1.0, w0 = 0.5, k = 0.25 a.u.
c3 = 0.005, c4 = 0.001 a.u.
alpha = 4.0000 a.u.
beta  = 0.6400 a.u. = 2.0521e-53 C^3 m^3 J^-2 (SI)
gamma = -1.2288 a.u. = -7.6620e-65 C^4 m^4 J^-3 (SI)
gamma parts: cubic 0.3072, quartic -1.5360 a.u.
field F = 0.05 a.u.; dipole terms in a.u.:
  linear 0.2000000, quadratic 0.0008000, cubic -0.0000256
  sum 0.2007744, force balance 0.2007738
quantum static alpha, beta, gamma = 3.9575, 0.6023, -1.1759 a.u.
eps; quantum/classical ratio of beta; of gamma (ground state)
  1.000  0.94102  0.95693
  0.500  0.98473  0.98907
  0.250  0.99615  0.99726
  0.125  0.99904  0.99931
eps^2 coefficient of beta ratio, n=0: formula -0.06180, numerical -0.06180
eps^2 coefficient of beta ratio, n=1: formula -0.18540, numerical -0.18540
three drives: w = 0.036, 0.090, 0.198 a.u., each of amplitude 0.003 a.u.
  beta(w1+w2): formula 0.70996, Newton 0.70995 a.u.
  gamma(w1+w2+w3): formula -2.42615, Newton -2.42607 a.u.
Miller ratio -2 c3/q^3 = 0.01000 a.u.
w; beta(-2w;w,w) leading order; quantum; quantum Miller ratio (a.u.)
  0.05  0.6802  0.6396  0.009716
  0.10  0.8267  0.7755  0.009714
  0.15  1.2076  1.1265  0.009710
  0.20  2.5195  2.3147  0.009703
largest/smallest: quantum beta 3.619, quantum Miller ratio 1.0014
third-harmonic ratio gamma/(alpha(3w) alpha(w)^3) in a.u.:
  leading order, w = 0: -0.004800; w = 0.15: -0.004125
  quantum, w = 0.15: -0.004173
  leading order with c3 = 0, w = 0: -0.006000; w = 0.15: -0.006000
dilute medium, N = 0.001 bohr^-3: chi1 = 0.05027, chi2 = 0.00402 a.u.
  chi2/chi1^3 = 31.6629 a.u. = 6.1574e-11 m/V (SI)
all good
```
